# Stability Limit of a Wetting Film in a Cylindrical Pore: verification in Python

```python
"""
Stability limit of a wetting film in a cylindrical pore.
Result under test: a film of thickness h in a pore of radius R, in contact with
vapour at fixed chemical potential, loses stability when
    -dPi/dh = gamma / (R-h)^2.
Symbols: Pi(h) disjoining pressure, gamma surface tension, a = R-h radius of the
liquid surface, P = (kT/v) ln(p0/p), v liquid volume per molecule.
w(a) = grand potential per length over 2 pi, relative to the filled pore.
Units: nm, MPa, zJ (1 MPa nm^3 = 1 zJ, 1 mN/m = 1 MPa nm).
"""
import numpy as np
from scipy.constants import k as k_boltzmann, N_A
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

# Rough typical values: nitrogen near its boiling point on silica
temperature = 77.0            # K
molar_volume = 35.0           # cm^3/mol
gamma = 9.0                   # mN/m = MPa nm
C = 4.0                       # MPa nm^3, Pi = C/h^3
R0 = 3.0                      # nm
saturation_pressure = 0.1     # MPa, rough
pore_length = 100.0           # nm
kT = k_boltzmann * temperature * 1e21                         # zJ
pressure_scale = (k_boltzmann * temperature * N_A
                  / (molar_volume * 1e-6) * 1e-6)             # MPa


def Pi(h):
    return C / h**3


def dPi(h):
    return -3 * C / h**4


def film_P(h, R):
    return Pi(h) + gamma / (R - h)


def rel_pressure(P):
    return np.exp(-P / pressure_scale)


def limit_thickness(R):
    ell = np.sqrt(3 * C / gamma)
    return ell / 2 * (np.sqrt(1 + 4 * R / ell) - 1)


def core_energy(a, P, R):
    return P * a**2 / 2 - C * a**2 / (2 * R * (R - a)**2)


def w(a, P, R):
    return gamma * a - core_energy(a, P, R)


def equilibrium(R):
    h = brentq(lambda t: C * (R - t)**2 - gamma * R * t**3, 0.01, R)
    a = R - h
    return h, 2 * gamma / a + C / (R * h**2)


h_lim = limit_thickness(R0)
a_lim = R0 - h_lim
P_lim = film_P(h_lim, R0)
h_eq, P_eq = equilibrium(R0)


# Test: locate the fold by searching for minima of the integrated potential
def searched_fold(law):
    r = np.linspace(0, R0 - 0.2, 40001)
    wall = cumulative_trapezoid(law(R0 - r) * r, r, initial=0)

    def minima(P):
        y = gamma * r - P * r**2 / 2 + wall
        return np.where((y[1:-1] < y[:-2]) & (y[1:-1] < y[2:]))[0] + 1

    low, high = 0.0, 20.0
    assert len(minima(low)) == 0 and len(minima(high)) > 0
    for _ in range(24):
        mid = (low + high) / 2
        if len(minima(mid)):
            high = mid
        else:
            low = mid
    return R0 - r[minima(high)[0]], high


h_search, P_search = searched_fold(Pi)
# near a fold the position error is the square root of the pressure error
assert abs(h_search - h_lim) < 5e-3
assert abs(P_search - P_lim) < 1e-4


def exp_law(h):
    return 30.0 * np.exp(-h / 0.5)


h_exp = brentq(lambda t: exp_law(t) / 0.5 - gamma / (R0 - t)**2, 0.3, 2.5)
h_exp_search, P_exp_search = searched_fold(exp_law)
assert abs(h_exp_search - h_exp) < 5e-3
assert abs(P_exp_search - exp_law(h_exp) - gamma / (R0 - h_exp)) < 1e-4

# Test: ripple stiffness from the full energy of a corrugated surface
nodes, weights = np.polynomial.legendre.leggauss(40)
angle = 2 * np.pi * np.arange(32) / 32
phi, theta = np.meshgrid(angle, angle, indexing="ij")


def rippled_energy(eps, m, k, h, P):
    a = R0 - h + eps * np.cos(m * phi) * np.cos(theta * (k > 0))
    a_phi = -eps * m * np.sin(m * phi) * np.cos(theta * (k > 0))
    a_z = -eps * k * np.cos(m * phi) * np.sin(theta)
    area = a * np.sqrt(1 + a_z**2 + (a_phi / a)**2)
    r = a[..., None] * (nodes + 1) / 2
    core = np.sum((P - Pi(R0 - r)) * r * weights, axis=-1) * a / 2
    return np.mean(gamma * area - core)


def measured_stiffness(m, k, h):
    P, eps = film_P(h, R0), 1e-3
    second = (rippled_energy(eps, m, k, h, P) + rippled_energy(-eps, m, k, h, P)
              - 2 * rippled_energy(0.0, m, k, h, P)) / eps**2
    shape = np.cos(m * phi) * np.cos(theta * (k > 0))
    return second / ((R0 - h) * np.mean(shape**2))


for h_test in (1.2, 1.6):
    a_test = R0 - h_test
    for m, k in ((0, 0.0), (0, 0.5), (1, 0.0), (1, 0.3), (2, 0.7)):
        derived = -dPi(h_test) + gamma * (k**2 + (m**2 - 1) / a_test**2)
        assert abs(measured_stiffness(m, k, h_test) - derived) < 5e-4

h_thick = 1.6
k_cut = np.sqrt(1 / (R0 - h_thick)**2 + dPi(h_thick) / gamma)
assert measured_stiffness(0, 0.9 * k_cut, h_thick) < 0
assert measured_stiffness(0, 1.1 * k_cut, h_thick) > 0

# Test: equilibrium film has the same grand potential as the filled pore
a_eq = R0 - h_eq
core_direct = quad(lambda r: (P_eq - Pi(R0 - r)) * r, 0, a_eq)[0]
assert abs(gamma * a_eq - core_direct) < 1e-8
assert abs(film_P(h_eq, R0) - P_eq) < 1e-8
assert h_eq < h_lim and P_eq > P_lim


# Barrier for activated filling through an axisymmetric bump
def bump_radii(P, R):
    h_s = limit_thickness(R)
    a_film = R - brentq(lambda t: film_P(t, R) - P, 0.05, h_s, xtol=1e-14)
    a_top = R - brentq(lambda t: film_P(t, R) - P, h_s, R - 1e-6, xtol=1e-14)
    E = w(a_film, P, R)
    neck = brentq(lambda t: w(t, P, R) - E, 1e-9, a_top, xtol=1e-14)
    return a_film, neck, E


gl_x, gl_w = np.polynomial.legendre.leggauss(200)


def barrier(P, R):
    a_film, neck, E = bump_radii(P, R)
    u = (gl_x + 1) / 2
    a = neck + (a_film - neck) * u**2
    V = core_energy(a, P, R)
    assert np.all(E + V > 0)          # the profile is single valued
    inside = np.maximum((gamma * a - E - V) * (gamma * a + E + V), 0)
    return 4 * np.pi * np.sum(gl_w / 2 * np.sqrt(inside) * 2 * u) * (a_film - neck)


threshold = 40.0              # kT, rough laboratory waiting time
P_act = brentq(lambda P: barrier(P, R0) - threshold * kT,
               P_lim * 1.0001, P_eq * 0.999)
a_film, neck, E_film = bump_radii(P_act, R0)


# Test: integrate the force balance of the bump and add up its energy
def second_derivative(a, slope):
    s = np.sqrt(1 + slope**2)
    return s**2 / a - s**3 * (P_act - Pi(R0 - a)) / gamma


def bump_equations(z, y):
    a, slope, energy = y
    excess = gamma * a * np.sqrt(1 + slope**2) - core_energy(a, P_act, R0) - E_film
    return [slope, second_derivative(a, slope), 2 * np.pi * excess]


def reached_film(z, y):
    return y[0] - (a_film - 1e-3)


reached_film.terminal = True
bump = solve_ivp(bump_equations, (0, 60), [neck, 0.0, 0.0], method="DOP853",
                 rtol=1e-11, atol=1e-12, events=reached_film, dense_output=True)
assert bump.status == 1
assert abs(2 * bump.y[2, -1] / barrier(P_act, R0) - 1) < 1e-4

# Test: the bump has one falling direction and one free translation
z_end, dz = bump.t[-1], 0.02
z = np.arange(-z_end - 4, z_end + 4, dz)
profile = bump.sol(np.minimum(np.abs(z), z_end))
within = np.abs(z) < z_end
a_z = np.where(within, profile[0], a_film)
slope_z = np.where(within, profile[1], 0.0)
s_z = np.sqrt(1 + slope_z**2)
curv_z = np.where(within, second_derivative(a_z, slope_z), 0.0)
tension = gamma * a_z / s_z**3
local = (-(P_act - Pi(R0 - a_z)) - a_z * dPi(R0 - a_z)
         - gamma * curv_z / s_z**3)
middle = (tension[1:] + tension[:-1]) / 2
left = np.concatenate(([tension[0]], middle))
right = np.concatenate((middle, [tension[-1]]))
modes = eigh_tridiagonal((left + right) / dz**2 + local, -middle / dz**2,
                         eigvals_only=True, select="i", select_range=(0, 2))
assert modes[0] < 0
assert abs(modes[1]) < 0.05 * abs(modes[0])
assert modes[2] > 5 * abs(modes[1])


# Neglected effect: van der Waals attraction of a curved wall
def Pi_curved(h, R):
    t = 2 * np.pi * np.arange(2000) / 2000
    r = R - h
    distance = -r * np.cos(t) + np.sqrt(R**2 - (r * np.sin(t))**2)
    return 0.75 * C * 2 * np.pi * np.mean(distance**-3)


def wall_ring(radius):
    t = 2 * np.pi * np.arange(400) / 400
    d2 = radius**2 + a_lim**2 - 2 * radius * a_lim * np.cos(t)
    return radius * 2 * np.pi * np.mean(3 * np.pi / 8 * d2**-2.5)


summed_wall = 6 * C / np.pi * quad(wall_ring, R0, np.inf)[0]
assert abs(summed_wall / Pi_curved(h_lim, R0) - 1) < 1e-6
assert abs(Pi_curved(1.0, 200.0) / Pi(1.0) - 1) < 0.02
curved = minimize_scalar(lambda t: Pi_curved(t, R0) + gamma / (R0 - t),
                         bounds=(0.5, 0.8 * R0), method="bounded")

# Neglected effect: bending energy rigidity/(2a) added to w
# Only uniform changes of thickness are followed here. With negative rigidity,
# ripples shorter than about 2 nm are unstable on thinner films already, so that
# fold is not the stability limit.
bent = [minimize_scalar(lambda t, q=sign * kT: film_P(t, R0) - q / (2 * (R0 - t)**3),
                        bounds=(0.5, 0.65 * R0), method="bounded")
        for sign in (1, -1)]

# Neglected effect: Tolman length shifts w of a straight film by a constant
tolman = 0.1                  # nm


def film_w(P):
    h = brentq(lambda t: film_P(t, R0) - P, 0.05, h_lim)
    return w(R0 - h, P, R0)


P_tolman = brentq(lambda P: film_w(P) - gamma * tolman, P_lim * 1.0001, P_eq)

print(f"temperature: {temperature:.0f} K")
print(f"surface tension: {gamma:.1f} mN/m")
print(f"liquid molar volume: {molar_volume:.0f} cm^3/mol")
print(f"film constant C: {C:.1f} MPa nm^3")
print(f"pore radius R: {R0:.1f} nm")
print(f"thermal energy kT: {kT:.3f} zJ")
print(f"pressure scale kT/v: {pressure_scale:.2f} MPa")
print(f"length ell = sqrt(3C/gamma): {np.sqrt(3 * C / gamma):.4f} nm")
print(f"limiting thickness: {h_lim:.4f} nm")
print(f"limiting thickness found by search: {h_search:.4f} nm")
print(f"surface radius at limit: {a_lim:.4f} nm")
print(f"-dPi/dh at limit: {-dPi(h_lim):.4f} MPa/nm")
print(f"gamma/(R-h)^2 at limit: {gamma / a_lim**2:.4f} MPa/nm")
print(f"disjoining pressure at limit: {Pi(h_lim):.3f} MPa")
print(f"capillary part gamma/a at limit: {gamma / a_lim:.3f} MPa")
print(f"P at limit: {P_lim:.4f} MPa")
print(f"P at limit found by search: {P_search:.4f} MPa")
print(f"p/p0 at limit: {rel_pressure(P_lim):.4f} (no unit)")
print(f"exponential law, thickness by criterion: {h_exp:.4f} nm")
print(f"exponential law, thickness by search: {h_exp_search:.4f} nm")
print(f"equilibrium film thickness: {h_eq:.4f} nm")
print(f"equilibrium P: {P_eq:.3f} MPa")
print(f"equilibrium p/p0: {rel_pressure(P_eq):.4f} (no unit)")
print(f"film-free radius gamma/P at limit: {gamma / P_lim:.3f} nm")
print(f"film-free radius 2 gamma/P at limit: {2 * gamma / P_lim:.3f} nm")
print(f"thick film chosen for ripples: {h_thick:.1f} nm")
print(f"shortest growing wavelength there: > {2 * np.pi / k_cut:.2f} nm")
print("Table: R nm, h limit nm, p/p0 limit, p/p0 equil., barrier/kT")
print("(barrier taken at 0.999 of the equilibrium P)")
for R in (2.0, 3.0, 4.0, 5.0):
    hs, Pe = limit_thickness(R), equilibrium(R)[1]
    print(f"  {R:.1f}  {hs:.3f}  {rel_pressure(film_P(hs, R)):.4f}  "
          f"{rel_pressure(Pe):.4f}  {barrier(0.999 * Pe, R) / kT:.1f}")
print(f"activation threshold: {threshold:.0f} kT")
print(f"p/p0 where barrier equals threshold: {rel_pressure(P_act):.4f} (no unit)")
print(f"film thickness there: {R0 - a_film:.3f} nm")
print(f"neck radius of bump there: {neck:.3f} nm")
print(f"bump modes: {modes[0]:.3f}, {modes[1]:.4f}, {modes[2]:.3f} MPa")
print(f"curved wall, Pi ratio at h limit: {summed_wall / Pi(h_lim):.3f} (no unit)")
print(f"curved wall, limiting thickness: {curved.x:.3f} nm")
print(f"curved wall, p/p0 at limit: {rel_pressure(curved.fun):.4f} (no unit)")
print(f"bending +kT, p/p0 at limit: {rel_pressure(bent[0].fun):.4f} (no unit)")
print(f"bending -kT, p/p0 at uniform-mode fold: {rel_pressure(bent[1].fun):.4f} (no unit)")
print(f"Tolman length tried: {tolman:.1f} nm")
print(f"Tolman, equilibrium p/p0: {rel_pressure(P_tolman):.4f} (no unit)")
print(f"saturation pressure, rough: {saturation_pressure:.1f} MPa")
print(f"neglected vapour term p0-p: "
      f"{saturation_pressure * (1 - rel_pressure(P_lim)):.3f} MPa")
print(f"pore length: {pore_length:.0f} nm")
print(f"sealed pore, shift (pi a/L)^2: "
      f"{100 * (np.pi * a_lim / pore_length)**2:.2f} percent")
molecule = (molar_volume * 1e21 / N_A)**(1 / 3)
print(f"molecular size v^(1/3): {molecule:.3f} nm")
print(f"limiting thickness in molecular sizes: {h_lim / molecule:.2f} (no unit)")
print("verified")
```

Output:

```
temperature: 77 K
surface tension: 9.0 mN/m
liquid molar volume: 35 cm^3/mol
film constant C: 4.0 MPa nm^3
pore radius R: 3.0 nm
thermal energy kT: 1.063 zJ
pressure scale kT/v: 18.29 MPa
length ell = sqrt(3C/gamma): 1.1547 nm
limiting thickness: 1.3714 nm
limiting thickness found by search: 1.3712 nm
surface radius at limit: 1.6286 nm
-dPi/dh at limit: 3.3930 MPa/nm
gamma/(R-h)^2 at limit: 3.3930 MPa/nm
disjoining pressure at limit: 1.551 MPa
capillary part gamma/a at limit: 5.526 MPa
P at limit: 7.0771 MPa
P at limit found by search: 7.0771 MPa
p/p0 at limit: 0.6792 (no unit)
exponential law, thickness by criterion: 1.4114 nm
exponential law, thickness by search: 1.4111 nm
equilibrium film thickness: 0.8747 nm
equilibrium P: 10.212 MPa
equilibrium p/p0: 0.5722 (no unit)
film-free radius gamma/P at limit: 1.272 nm
film-free radius 2 gamma/P at limit: 2.543 nm
thick film chosen for ripples: 1.6 nm
shortest growing wavelength there: > 11.34 nm
Table: R nm, h limit nm, p/p0 limit, p/p0 equil., barrier/kT
(barrier taken at 0.999 of the equilibrium P)
  2.0  1.048  0.4932  0.3754  48.1
  3.0  1.371  0.6792  0.5722  135.5
  4.0  1.648  0.7726  0.6820  275.1
  5.0  1.894  0.8265  0.7494  470.2
activation threshold: 40 kT
p/p0 where barrier equals threshold: 0.6456 (no unit)
film thickness there: 1.059 nm
neck radius of bump there: 0.768 nm
bump modes: -6.740, -0.0001, 5.227 MPa
curved wall, Pi ratio at h limit: 1.561 (no unit)
curved wall, limiting thickness: 1.428 nm
curved wall, p/p0 at limit: 0.6484 (no unit)
bending +kT, p/p0 at limit: 0.6838 (no unit)
bending -kT, p/p0 at uniform-mode fold: 0.6747 (no unit)
Tolman length tried: 0.1 nm
Tolman, equilibrium p/p0: 0.5849 (no unit)
saturation pressure, rough: 0.1 MPa
neglected vapour term p0-p: 0.032 MPa
pore length: 100 nm
sealed pore, shift (pi a/L)^2: 0.26 percent
molecular size v^(1/3): 0.387 nm
limiting thickness in molecular sizes: 3.54 (no unit)
verified
```
